# Why is the conductivity of a clean Si/SiGe well linear in T at low temperature, and what is the slope?

**Question.** I have a two-dimensional electron gas in a Si/SiGe quantum well, and charged background impurities dominate the scattering. Phonons are left out. A Sommerfeld expansion suggests to me that the first thermal correction to the conductivity should go as $T^2$. I have been told that it is linear instead, with $\sigma$ falling as $T$ rises, and that the kink of the screening function at $q=2k_F$ is responsible. How does a kink produce a linear term, what is its coefficient, and what does it give for my well?

---

**Answer.** For charges in the plane of the electrons and strong screening,

$$\sigma(T)=\sigma(0)\left[1-\frac{2T}{T_F}\right]$$

to leading order in $T/T_F$. The six problems below build this up and then apply it.

**Premises and conventions (SI units).**

- The electrons have a parabolic, isotropic mass $m$ and total spin and valley degeneracy $g$. They form a layer of zero thickness in a medium of relative permittivity $\kappa$.
- Their density $n$ is fixed. The density of states is $N_0=gm/(2\pi\hbar^2)$, and $E_F=n/N_0=k_BT_F$, $k_F=\sqrt{4\pi n/g}$.
- The impurities carry charge $\pm e$ and sit at uncorrelated random positions. Scattering is elastic, conserves spin and valley, and is treated in the Born approximation.
- Screening is static and taken in the random-phase approximation (RPA).
- $f(E)$ is the Fermi function, $f'$ its energy derivative, and $t=T/T_F\ll1$. Fixed density gives $\mu=k_BT\ln(e^{1/t}-1)$, so $\mu$ differs from $E_F$ by a term of order $t\,e^{-1/t}E_F$. Terms containing $e^{-1/t}$ are dropped from here on.

## Problem 1: the kink and its thermal smearing

*Find the static polarisation $\Pi(q,T)=N_0P(q,T)$, and its value at $q=2k_F$ for small $t$.*

**Solution.** The static polarisation is the principal-value integral

$$\Pi=2g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f(\varepsilon_k)}{\varepsilon_{k+q}-\varepsilon_k},\qquad \varepsilon_{k+q}-\varepsilon_k=\frac{\hbar^2q}{2m}(q+2k\cos\varphi).$$

The angular average of $1/(q+2k\cos\varphi)$ is $1/\sqrt{q^2-4k^2}$ for $q>2k$ and zero for $q<2k$. Therefore

$$P(q,T)=\frac4q\int_0^{q/2}\frac{k\,f(\varepsilon_k)\,dk}{\sqrt{q^2-4k^2}}.$$

Since $f\le1$, this gives $P\le1$. At $T=0$ with Fermi energy $E$, the integral stops at the smaller of $q/2$ and the Fermi wavevector. With $\varepsilon_q\equiv\hbar^2q^2/(8m)$, the energy of an electron of wavevector $q/2$,

$$P_0(q,E)=1-\Theta(\varepsilon_q-E)\sqrt{1-E/\varepsilon_q}.$$

This is flat up to $q=2k_F$ and then drops with a square-root onset. To reach finite $T$, write $f(\varepsilon)=\int_\varepsilon^\infty dE\,[-f'(E)]$, which makes $P$ a thermal average of $P_0$:

$$P(q,T)=1-\delta(q,T),\qquad \delta=\int_0^{\varepsilon_q}\!dE\,[-f'(E)]\sqrt{1-E/\varepsilon_q}.$$

At $q=2k_F$ we have $\varepsilon_q=E_F$. Substituting $y=(E_F-E)/k_BT$,

$$\delta(2k_F,T)=\sqrt t\int_0^\infty\frac{\sqrt y\,dy}{4\cosh^2(y/2)}.$$

The integral equals 0.536. Screening at $2k_F$ therefore weakens as $\sqrt T$. For $\varepsilon_q<\mu$, the bound $\delta\le1-f(\varepsilon_q)\le e^{-(\mu-\varepsilon_q)/k_BT}$ shows that the weakening is confined to a window of a few $k_BT$ below the kink.

## Problem 2: the zero-temperature conductivity

*In-plane impurities have areal density $n_i$. Find the scattering rate and $\sigma(0)$ for $q_{TF}\gg2k_F$.*

**Solution.** The bare potential energy has magnitude $v(q)=e^2/(2\epsilon_0\kappa q)$. RPA screening turns it into

$$V(q)=\frac{v}{1+v\Pi}=\frac{1}{N_0}\,\frac{q_{TF}}{q+q_{TF}P},\qquad q_{TF}=\frac{e^2N_0}{2\epsilon_0\kappa}.$$

For $q_{TF}\gg2k_F$ this becomes $V=1/(N_0P)$, and $e$ and $\kappa$ have dropped out. The golden rule with the transport factor gives

$$\frac1{\tau(\varepsilon)}=\frac{n_im}{\hbar^3}\,\frac1\pi\int_0^\pi d\theta\,(1-\cos\theta)\,|V(q)|^2,\qquad q=2k\sin\frac\theta2.$$

At $T=0$ the electrons at $E_F$ reach $q\le2k_F$, where $P=1$. The angular average of $1-\cos\theta$ is 1, so

$$\frac1{\tau_0}=\frac{n_im}{\hbar^3N_0^2}=\frac{4\pi^2\hbar\,n_i}{g^2m},\qquad \sigma(0)=\frac{ne^2\tau_0}{m}=\frac{g^2}{2\pi}\,\frac{n}{n_i}\,\frac{e^2}{h}.$$

The reference rate $1/\tau_0$ does not depend on energy.

## Problem 3: the rate at finite temperature

*Find $1/\tau(\varepsilon)$ to first order in $t$, for energies within a few $k_BT$ of $\mu$.*

**Solution.** With $s=\sin(\theta/2)$ we have $1-\cos\theta=2s^2$ and $d\theta=2\,ds/\sqrt{1-s^2}$. Hence

$$\frac{\tau_0}{\tau(\varepsilon)}=\frac4\pi\int_0^1\frac{s^2\,ds}{\sqrt{1-s^2}}\,\frac1{[1-\delta(2ks,T)]^2}.$$

**Counting powers.** The function $\delta$ is of order $\sqrt t$ in a window $1-s^2\sim t$ around backscattering. The weight $ds/\sqrt{1-s^2}$, integrated over that window, is also of order $\sqrt t$. Their product is linear in $t$. The $\delta^2$ term of the expansion gives $t\cdot\sqrt t=t^{3/2}$, so the linear term comes from $2\delta$ alone.

**Evaluating it.** Insert $\delta$ with $\varepsilon_q=\varepsilon s^2$ and do the $s$ integral first, at fixed $E$. With $a=E/\varepsilon$ and $u=s^2$,

$$\frac8\pi\int_{\sqrt a}^1\frac{s^2\,ds}{\sqrt{1-s^2}}\sqrt{1-\frac a{s^2}}=\frac4\pi\int_a^1\sqrt{\frac{u-a}{1-u}}\,du=2(1-a).$$

Two square roots have combined into a linear function. The remaining integral follows by parts:

$$2\int_0^\varepsilon dE\,[-f'(E)]\left(1-\frac E\varepsilon\right)=2\left[f(0)-\frac1\varepsilon\int_0^\varepsilon f\,dE\right]=\frac{2k_BT}{\varepsilon}\ln(1+e^x),$$

where $x=(\varepsilon-\mu)/k_BT$. Replacing $\varepsilon$ by $E_F$ in the prefactor changes the result at order $t^2$, so

$$\frac{\tau_0}{\tau(\varepsilon)}=1+2t\ln(1+e^x)+O(t^{3/2}).$$

An electron at $\varepsilon=\mu$ has its rate raised by the fraction $2t\ln2$. Electrons above $\mu$ are affected more, because their backscattering reaches further past the kink.

## Problem 4: the conductivity

*Average over energy and obtain the linear law.*

**Solution.** The Boltzmann equation in two dimensions gives

$$\sigma=\frac{e^2N_0}{m}\int_0^\infty d\varepsilon\,\varepsilon\,\tau(\varepsilon)\,[-f'(\varepsilon)].$$

For constant $\tau$ the integral is $\tau\int_0^\infty f\,d\varepsilon=\tau n/N_0$, which returns the Drude form. Energies far from $\mu$ do not spoil the expansion: $P\le1$ implies $\tau\le\tau_0$, and $-f'$ is exponentially small there. Inserting the rate of Problem 3,

$$\frac{\sigma(T)}{\sigma(0)}=1-2t\int_{-\infty}^\infty\frac{\ln(1+e^x)}{4\cosh^2(x/2)}\,dx+O(t^{3/2}).$$

Let $w=1/(1+e^{-x})$. Then $dw=dx/[4\cosh^2(x/2)]$ and $\ln(1+e^x)=-\ln(1-w)$, so the integral is $-\int_0^1\ln(1-w)\,dw=1$. This gives

$$\boxed{\;\sigma(T)=\sigma(0)\left[1-\frac{2T}{T_F}+O\big((T/T_F)^{3/2}\big)\right]\;}$$

The Sommerfeld argument in the question assumes a $\tau(\varepsilon)$ that is smooth on the scale $k_BT$ and does not itself depend on $T$. Here $\tau$ depends on $x=(\varepsilon-\mu)/k_BT$, so that premise fails.

## Problem 5: finite screening, and charge spread through the volume

*Let $r=q_{TF}/2k_F$ be finite. Find the coefficient $C$ in $\sigma(T)=\sigma(0)[1-Ct]$ for (0) an in-plane sheet of charges and (1) charges of uniform volume density $n_3$ on both sides of the layer.*

**Solution.** A charge at height $z$ acts on the layer with the extra factor $e^{-q|z|}$. For case (1), $n_i$ is therefore replaced by

$$n_3\int_{-\infty}^\infty dz\,e^{-2q|z|}=\frac{n_3}q.$$

This puts a factor $s^{-\nu}$ into the angular integral, with $\nu=0$ for the sheet and $\nu=1$ for the volume. The screened potential expands as

$$\left(\frac{q_{TF}}{q+q_{TF}(1-\delta)}\right)^2=\left(\frac{q_{TF}}{q+q_{TF}}\right)^2\left[1+\frac{2q_{TF}}{q+q_{TF}}\,\delta+\dots\right].$$

In the correction, $\delta$ selects $q=2k_F$ to leading order, so the smooth factors are evaluated at $s=1$ and the rest of Problem 3 carries over. The correction is then divided by the zero-temperature rate, which samples all angles:

$$C_\nu=\frac{2\left(\dfrac r{1+r}\right)^3}{J_\nu},\qquad J_\nu=\frac4\pi\int_0^1\frac{s^{2-\nu}}{\sqrt{1-s^2}}\left(\frac r{r+s}\right)^2ds.$$

The zero-order $\tau(\varepsilon)$ now varies with energy, but smoothly, so its thermal average contributes at order $t^2$. For large $r$,

$$C_0=2\left[1-\frac1r\left(3-\frac{16}{3\pi}\right)+\dots\right],\qquad C_1=\frac\pi2\left[1-\frac1r\left(3-\frac\pi2\right)+\dots\right].$$

The sheet recovers the coefficient 2. Volume charge gives a smaller limit, $\pi/2$, because distant charges add small-angle scattering to the total rate and dilute the share of backscattering.

## Problem 6: the Si/SiGe well

*A well holds $n=$ 10¹¹ cm⁻² electrons at $T=$ 0.1 K, and background charge is the sole scatterer. Find the fractional drop of $\sigma$ from its zero-temperature value.*

**Solution.** The model takes $\kappa=$ 11.7 throughout, the compiled static dielectric constant of Si (300 K, Ioffe Institute), and assumes that it also holds at low temperature. It further assumes $m=$ 0.19 $m_e$ and $g=$ 4, that is, two spins and two equally filled valleys. The results below are those of this model.

**Scales.**

- Fermi energy: $E_F=$ 0.630 meV, so $T_F=$ 7.31 K and $t=$ 0.0137.
- Wavevectors: $2k_F=$ 0.112 nm⁻¹ and $q_{TF}=$ 1.23 nm⁻¹, so $r=$ 11.0.

**Linear drop.** Problems 4 and 5 give:

| Background charge | Coefficient $C$ | Drop $Ct$ in % |
|---|---|---|
| In the well plane, $q_{TF}\gg2k_F$ | 2 | 2.74 |
| In the well plane, $r$ as above | 1.79 | 2.44 |
| Uniform in the volume, $r$ as above | 1.39 | 1.90 |

The first row is the boxed law. Finite screening lowers the coefficient $C$, and spreading the charge through the volume lowers it further.

**Absolute size.** For an assumed in-plane charge density $n_i=$ 10⁹ cm⁻², the strong-screening formulas of Problem 2 give $\tau_0=$ 66.5 ps and $\sigma(0)=$ 255 $e^2/h$. The slope follows from the boxed law:

$$\frac{d\sigma}{dT}=-\frac{2\sigma(0)}{T_F}=-\frac{g^2}{\pi}\,\frac{k_BN_0}{n_i}\,\frac{e^2}{h}.$$

Its magnitude is 69.7 $e^2/h$ per kelvin. The electron density has cancelled, since $\sigma(0)$ and $T_F$ are both proportional to $n$. In this limit, changing the density at fixed $n_i$ shifts the line $\sigma(T)$ up or down without changing its slope.